# How AlH2Cl disproportionation measures the failure of bond additivity

## Question

I am estimating ligand exchange energies for aluminium precursors in atomic layer deposition, and I would like to use one energy per Al–H bond and one per Al–Cl bond. As a check I looked at the gas-phase reaction

$$2\,\mathrm{AlH_2Cl}\rightarrow \mathrm{AlH_3}+\mathrm{AlHCl_2}.$$

Both sides have four Al–H bonds and two Al–Cl bonds, so my model gives zero. I have three difficulties.

1. My model has three parameters (the metal, the Al–H bond and the Al–Cl bond), and there are three aluminium molecules. Can I not fit all three energies whatever they are, so that the reaction tests nothing?
2. If the computed reaction energy is not zero, what is it an error *of*, and what should I compare it with?
3. If it were zero, would the equilibrium constant be 1?

How do I compute the number and read it properly?

## Answer

**What additivity requires**

Let $E_n$ be the electronic energy, including nuclear repulsion, of an isolated $\mathrm{AlH}_{3-n}\mathrm{Cl}_n$ molecule at its own relaxed geometry. Strict additivity says

$$E_n=E_{\rm Al}+(3-n)\,b_{\rm H}+n\,b_{\rm Cl},$$

with the same $b_{\rm H}$ and $b_{\rm Cl}$ in every molecule. Collecting the terms in $n$ gives

$$E_n=(E_{\rm Al}+3b_{\rm H})+n\,(b_{\rm Cl}-b_{\rm H}).$$

This settles your first difficulty. The three parameters enter through two combinations, an intercept and a slope. The model is a straight line in $n$, and three points need not lie on a line. Their departure from one is the second difference, which is also your reaction energy, products minus reactants:

$$D=E_0+E_2-2E_1.$$

For a line $E_n=a+cn$ we get $D=a+(a+2c)-2(a+c)=0$. Conversely, if $D=0$ then $E_2-E_1=E_1-E_0$, and the three points do lie on a line. For these three molecules, therefore, $D=0$ is equivalent to an additive description of their energies. It says nothing yet about $\mathrm{AlCl_3}$.

**What a nonzero value contains**

The simplest correction gives each pair of ligands on the same metal atom an energy $w$. Counting pairs in each molecule,

$$\begin{aligned}
n=0:&\quad 3w_{\rm HH},\\
n=1:&\quad w_{\rm HH}+2w_{\rm HCl},\\
n=2:&\quad 2w_{\rm HCl}+w_{\rm ClCl}.
\end{aligned}$$

The bond terms cancel in $D$, which leaves

$$\begin{aligned}
D&=3w_{\rm HH}+(2w_{\rm HCl}+w_{\rm ClCl})-2(w_{\rm HH}+2w_{\rm HCl})\\
&=w_{\rm HH}+w_{\rm ClCl}-2w_{\rm HCl}.
\end{aligned}$$

In the pair model, $D$ is the cost of replacing two mixed pairs by one H–H pair and one Cl–Cl pair. It cannot give the three pair energies separately. If an energy $t$ is also allowed for each set of three ligands, $D$ gains $t_{\rm HHH}+t_{\rm HClCl}-2t_{\rm HHCl}$, so this one reaction cannot separate pair effects from three-ligand effects either.

**What it is an error of**

Consider replacing hydride by chloride, one ligand at a time:

$$\mathrm{AlH}_{3-n}\mathrm{Cl}_n+\mathrm{HCl}\rightarrow\mathrm{AlH}_{2-n}\mathrm{Cl}_{n+1}+\mathrm{H_2}.$$

Its energy is

$$X_n=E_{n+1}-E_n+E(\mathrm{H_2})-E(\mathrm{HCl}).$$

Subtracting the first step from the second removes the reagents:

$$X_1-X_0=(E_2-E_1)-(E_1-E_0)=D.$$

Thus $D$ is the error made when the first exchange energy is reused for the second. The natural comparison is with $X_0$, not with the total energies.

You might instead spread the error over all three molecules by choosing the best line. Let $r_n$ be the true energy minus the fitted energy. The fitted line has zero second difference, so

$$r_0-2r_1+r_2=D.$$

If the largest $|r_n|$ is $m$, the triangle inequality gives

$$|D|\le |r_0|+2|r_1|+|r_2|\le 4m,
\qquad m\ge \frac{|D|}{4}.$$

The bound can be reached. Take $r_0=D/4$, $r_1=-D/4$, $r_2=D/4$: then $r_0-2r_1+r_2=D$, so the energies $E_n-r_n$ have zero second difference and form an admissible line. No choice of bond energies can make the worst error in the three molecular energies smaller than $|D|/4$.

**Computing the number**

I relaxed the molecules with Hartree–Fock (HF) in the def2-SVP basis, keeping them planar with at least one twofold axis. At those geometries I computed energies with second-order perturbation theory (MP2) in the larger def2-TZVP basis, leaving the inner-shell electrons of Al and Cl uncorrelated. The two-electron integrals were approximated by density fitting. The energies are

| Molecule | $E$ (eV) |
|---|---:|
| AlH₃ | −6632.1089 |
| AlH₂Cl | −19127.5104 |
| AlHCl₂ | −31622.8484 |
| HCl | −12525.2479 |
| H₂ | −31.5598 |

The many digits are needed for the subtraction; they do not express the accuracy of the method. The reaction energy is

$$\begin{aligned}
D&=-6632.1089-31622.8484+2(19127.5104)\\
&=0.0635\ \text{eV}.
\end{aligned}$$

The unrounded energies give $0.0634$ eV, or $6.12$ kJ/mol per mole of reaction as written. The positive sign means that two AlH₂Cl molecules are lower in electronic energy than the products.

The first exchange energy is

$$\begin{aligned}
X_0&=(-19127.5104-31.5598)\\
&\quad-(-6632.1089-12525.2479)\\
&=-1.7134\ \text{eV}.
\end{aligned}$$

The same subtraction for the second step gives $X_1=-1.6499$ eV. Both steps release energy, but the second releases about $0.063$ eV less. Relative to the first step,

$$\frac{|D|}{|X_0|}=\frac{0.0634}{1.7134}=3.7\%.$$

The best additive fit still has a worst error of $0.0634/4=0.0159$ eV. A direct numerical minimization over all intercepts and slopes, using the three molecular energies, gave the same $0.0159$ eV.

So additivity captures most of the exchange energy at this level, yet it is not strict. Whether $0.06$ eV matters depends on the use: it is small beside $X_0$, but larger than $kT=0.0431$ eV at 500 K.

The geometries also change along the series. The Al–H length falls from $0.1580$ nm in AlH₃ to $0.1567$ nm in AlH₂Cl and $0.1555$ nm in AlHCl₂. The Al–Cl length falls from $0.2110$ to $0.2094$ nm between the two chlorides. The bonds are therefore not identical units carried from one molecule to the next. These lengths do not by themselves explain the sign of $D$. Repulsion between like ligands, or competition between chlorines to donate electrons into the empty aluminium $p$ orbital, might contribute, but that is a conjecture that these calculations do not test.

**Is the sign secure?**

A small difference of large energies needs a comparison between methods. CCSD(T) below is a coupled-cluster method with a perturbative treatment of triple excitations. All rows use the same HF geometries.

| Method | $D$ (eV) |
|---|---:|
| HF/def2-SVP | 0.0824 |
| HF/def2-TZVP | 0.0833 |
| MP2/def2-SVP | 0.0565 |
| MP2/def2-TZVP | 0.0634 |
| CCSD(T)/def2-SVP | 0.0595 |

Every value is positive. In these bases, going from HF to MP2 lowers $D$ by $0.020$ to $0.026$ eV, so correlation matters for the size of the effect. Enlarging the basis raises the MP2 value by $0.0069$ eV.

With conventional integrals in the small basis, CCSD(T) lies $0.0035$ eV above MP2. The table suggests $0.0030$ eV because its MP2 entry uses density fitting, which changes $D$ by about $0.0005$ eV. If the $0.0035$ eV shift is assumed to carry over to the larger basis, the composite estimate is

$$D\simeq0.0634+0.0035=0.0669\ \text{eV},$$

or $6.46$ kJ/mol. I would quote about $0.07$ eV for the electronic reaction energy. Convergence with the basis is not established: the step from def2-SVP to def2-TZVP still raises the MP2 value by $0.0069$ eV, and no larger basis is used here, so the later decimals of $0.0634$ eV belong to the def2-TZVP basis only. The geometry matters at a similar level: shortening every Al–Cl bond by $0.003$ nm and lengthening every Al–H bond by $0.001$ nm raises the MP2/def2-SVP value by about $0.005$ eV. Inner-shell correlation and relativity have not been sized, so this is an estimate without a rigorous error bar.

**Zero energy does not mean $K=1$**

Suppose ligands are placed at random, with probability $p$ that a site holds Cl. There are 1, 3 and 3 placements for $n=0,1,2$, so the molecular fractions are

$$x_0=(1-p)^3,\quad x_1=3p(1-p)^2,\quad x_2=3p^2(1-p).$$

Hence

$$K_{\rm random}=\frac{x_0x_2}{x_1^2}
=\frac{3p^2(1-p)^4}{9p^2(1-p)^4}=\frac13.$$

The mixed molecule AlH₂Cl can be made in more ways than AlH₃, and this favours the left side even at $D=0$. The rotational symmetry numbers 6, 2 and 2 give the same factor, $2^2/(6\times2)=1/3$. It must be counted once, either as placements or as symmetry numbers.

Now weight each placement by $e^{-E_n/kT}$. The ratio $x_0x_2/x_1^2$ acquires the factor $e^{-(E_0+E_2-2E_1)/kT}$, so

$$K\simeq\frac13\,e^{-D/kT}.$$

This assumes that all other contributions from nuclear motion cancel. With the MP2/def2-TZVP value at 500 K,

$$K\simeq\frac13\exp\!\left(-\frac{0.0634}{0.0431}\right)\simeq0.077.$$

The additive model would give $0.333$, larger by a factor of about 4.4. A 3.7% error in an exchange energy has become a factor of four in an equilibrium constant, because the exponential compares the error with $kT$. Within this formula, $K$ tends to $1/3$ when $kT\gg D$ and to zero when $kT\ll D$.

The cancellation of nuclear motion is only approximate. Each molecule has one out-of-plane vibration, with harmonic wavenumbers of 766, 664 and 501 cm⁻¹ for $n=0,1,2$ at the HF/def2-SVP level. Half their second difference is

$$\tfrac12(766+501-2\times664)\simeq-30\ \text{cm}^{-1},$$

which is about $-0.004$ eV. This one mode is a poor guide to the whole. Summed over all six harmonic vibrations of each molecule at the same level, the zero-point change is about $-0.022$ eV, a third of $D$ and opposite in sign. At 500 K this zero-point change multiplies $K$ by about $1.7$, and thermal excitation of the vibrations acts in the same direction, multiplying it by about $1.96$. The molecular masses (a factor of about $0.60$) and the moments of inertia (about $0.57$) act in the opposite direction and offset most of both. With harmonic vibrations and rigid rotation included, the factor $1/3$ becomes about $0.38$, and $K$ becomes about $0.09$ instead of $0.077$. The near-cancellation depends on temperature: the same factor is about $0.46$ at 300 K and $0.36$ at 800 K. For all three molecules the energy rose on bending out of the plane, so the planar structures are stable against that distortion at this level.

**Extending the test to AlCl₃**

Including the trichloride adds a second condition,

$$D'=E_1+E_3-2E_2=0.$$

In the pair model AlCl₃ contributes $3w_{\rm ClCl}$, and therefore

$$\begin{aligned}
D'&=(w_{\rm HH}+2w_{\rm HCl})+3w_{\rm ClCl}\\
&\quad-2(2w_{\rm HCl}+w_{\rm ClCl})\\
&=w_{\rm HH}+w_{\rm ClCl}-2w_{\rm HCl}=D.
\end{aligned}$$

If pair terms sufficed, the third exchange energy would be $X_2=X_1+D\simeq-1.587$ eV. For planar AlCl₃ with three equal bonds, MP2/def2-TZVP at the HF/def2-SVP bond length gives $X_2\simeq-1.530$ eV instead. Hence $D'=X_2-X_1\simeq0.120$ eV, nearly twice $D$. Pair terms alone do not describe the whole series: the difference $D'-D\simeq0.056$ eV has to come from three-ligand terms. Reusing the first exchange energy for the third step would be wrong by $X_2-X_0=D+D'\simeq0.18$ eV.

**What this means for a deposition process**

The temperature of 500 K is a rough, ordinary value for thermal atomic layer deposition. The molecules are less typical: trimethylaluminium and aluminium chloride are familiar precursors, whereas AlH₂Cl serves here as a small test of mixed ligands. On an oxide surface, aluminium also has oxygen neighbours and often more than three of them in total, so neither $X_0$ nor $D$ should be transferred there unchanged.

Even in the gas, the assumption of isolated molecules is doubtful. For a chlorine-bridged (AlH₂Cl)₂ dimer at an assumed, unrelaxed geometry, MP2/def2-SVP gives a binding energy of about $1.4$ eV, and HF in the same basis gives $1.1$ eV. Neither value is corrected for the extra basis functions that each monomer gains in the dimer. Both are far larger than $D$. The dimer fraction also depends on pressure and on the entropy lost in pairing, which I have not calculated.

If each species were present as a dimer of its own kind, with binding energy $B_n$, the energy of your reaction would become

$$\begin{aligned}
D_{\rm dimer}&=\tfrac12(2E_0-B_0)+\tfrac12(2E_2-B_2)-(2E_1-B_1)\\
&=D-\tfrac12(B_0+B_2-2B_1).
\end{aligned}$$

A common binding energy cancels, but differences between the $B_n$ do not. Only $B_1$ is estimated here, so the size and sign of this correction are unknown. Differences of a tenth of an electronvolt would be enough to compete with $D$.

For your precursor estimates, one energy per bond is reasonable for the first two exchange steps of these isolated molecules if an error of about $0.06$ eV is acceptable. Carried on to the third step, which forms AlCl₃, the first exchange energy is wrong by about $0.18$ eV. If you need equilibrium ratios near 500 K, compute each substitution step separately, and settle first whether the gas consists of monomers or dimers. The numerical output below lists the computed values, except those for AlCl₃, the altered bond lengths and the full sets of vibrations.

## Computed values

```
Main level: MP2/def2-TZVP at HF/def2-SVP geometries
E(AlH3) = -6632.1089 eV
E(AlH2Cl) = -19127.5104 eV
E(AlHCl2) = -31622.8484 eV
E(HCl) = -12525.2479 eV
E(H2) = -31.5598 eV
AlH3: Al-H = 0.1580 nm
AlH2Cl: Al-Cl = 0.2110 nm, Al-H = 0.1567 nm
AlH2Cl: angle Cl-Al-H = 117.78 degrees
AlHCl2: Al-H = 0.1555 nm, Al-Cl = 0.2094 nm
AlHCl2: angle H-Al-Cl = 120.85 degrees
D1, main level = 0.0634 eV
D1, main level = 6.12 kJ/mol
Exchange energy X(0) = -1.7134 eV
Exchange energy X(1) = -1.6499 eV
D1 / X(0) = -3.70 percent
Smallest worst error of additive fit = 0.0159 eV
Temperature = 500 K, kT = 0.0431 eV
K, random placement = 0.3333 (no unit)
K, with D1 alone = 0.0765 (no unit)
Out-of-plane mode of AlH3 = 766 cm^-1
Out-of-plane mode of AlH2Cl = 664 cm^-1
Out-of-plane mode of AlHCl2 = 501 cm^-1
Zero-point change, out-of-plane modes only = -0.0037 eV
Dimer input: Al-Cl = 0.230 nm, Al-H = 0.157 nm
Dimer input: Cl-Al-Cl = 88 degrees, H-Al-H = 128 degrees
Dimer binding, HF/def2-SVP = 1.09 eV
Dimer binding, MP2/def2-SVP = 1.43 eV
D1, HF/def2-SVP = 0.0824 eV
D1, HF/def2-TZVP = 0.0833 eV
D1, MP2/def2-SVP = 0.0565 eV
D1, CCSD(T)/def2-SVP = 0.0595 eV
Basis shift, MP2 SVP to TZVP = 0.0069 eV
CCSD(T) - MP2 shift, def2-SVP = 0.0035 eV
D1, composite = 0.0669 eV
D1, composite = 6.46 kJ/mol
Density-fitting error in D1 = 0.000487 eV
```
